# Oxide capacitance from the slope of a capacitance-voltage curve in accumulation: test program

```python
"""
Result under test, for Boltzmann carriers in strong accumulation:
    sqrt(|dC/dV| / C) = (1 - C/Cox) / sqrt(2 phi),   phi = k T / e
C: capacitance per area, V: gate voltage from flat band, Cox: oxide capacitance.
u: surface band bending in units of phi, positive in accumulation.
The mesh solution of Poisson's equation supplies charge against voltage;
C and dC/dV are then numerical derivatives of that charge.
Lengths on the mesh are in bulk Debye lengths; other quantities are in SI.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import make_interp_spline
from scipy.linalg import solve_banded

e, kB, hbar = const.e, const.k, const.hbar
eps0, m0 = const.epsilon_0, const.m_e

# Rough parameters of Al2O3 on lightly doped beta-Ga2O3
T_ROOM, T_HOT = 300.0, 500.0
DONORS = 1e21              # m^-3
EPS_S, EPS_OX = 10.0, 8.0
T_OX = 50e-9               # m
MASS = 0.28                # electron masses
TRAPS = 5e15               # m^-2 eV^-1
BARRIER = 1.5              # eV, conduction-band offset
OXIDE_MASS = 0.3           # electron masses
DRIFT, MOBILITY, FREQ = 5e-6, 1e-2, 1e5   # m, m^2/Vs, Hz

# Mesh, finely spaced at the surface
SCALE, DEPTH, NODES = 0.02, 15.0, 1500
z = SCALE * np.expm1(np.linspace(0, np.log1p(DEPTH / SCALE), NODES))
h = np.diff(z)
cell = 0.5 * (h[1:] + h[:-1])


def wavelength(T, mass):
    return np.sqrt(2 * np.pi * hbar**2 / (mass * m0 * kB * T))


def band_states(T, mass):
    return 2 / wavelength(T, mass)**3


def density(u, r):
    """Electron density over its bulk value, and its u-derivative.
    r = bulk density / effective density of states; r = 0 is Boltzmann."""
    x = np.exp(u)
    if r == 0:
        return x, x
    total, slope, norm = np.zeros_like(x), np.zeros_like(x), 0.0
    power = x.copy()
    for k in range(1, 31):
        c = (-r)**(k - 1) / k**1.5
        total += c * power
        slope += k * c * power
        norm += c
        power = power * x
    return total / norm, slope / norm


def surface_field(us, r, lam):
    """Solve u'' = n(u, z) - 1 with u(0) = us; return -u'(0)."""
    wall = np.ones(NODES)
    if lam > 0:
        wall = -np.expm1(-4 * np.pi * (z / lam)**2)
    u = np.maximum(-2 * np.log(np.exp(-us / 2) + z / np.sqrt(2)), 0)
    u[0], u[-1] = us, 0.0
    for _ in range(80):
        n, dn = density(u, r)
        flux = np.diff(u) / h
        residual = np.diff(flux) - cell * (n * wall - 1)[1:-1]
        bands = np.zeros((3, NODES - 2))
        bands[0, 1:] = 1 / h[1:-1]
        bands[1] = -1 / h[1:] - 1 / h[:-1] - cell * (dn * wall)[1:-1]
        bands[2, :-1] = 1 / h[1:-1]
        step = solve_banded((1, 1), bands, -residual)
        new = np.minimum(u[1:-1] + step, us)
        change = np.max(np.abs(new - u[1:-1]))
        u[1:-1] = new
        if change < 1e-8:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    n0 = density(u[:1], r)[0][0] * wall[0]
    return (u[0] - u[1]) / h[0] + 0.5 * h[0] * (n0 - 1)


def cv_fit(T=T_ROOM, donors=DONORS, eps_s=EPS_S, t_ox=T_OX, degenerate=False,
           wall_mass=None, traps=0.0, u_low=4.0, u_high=6.0, window=None):
    """C-V curve and least-squares line of sqrt((dC/dV)/C) against C."""
    phi = kB * T / e
    debye = np.sqrt(eps_s * eps0 * phi / (e * donors))
    cox = EPS_OX * eps0 / t_ox
    r = donors / band_states(T, MASS) if degenerate else 0.0
    lam = wavelength(T, wall_mass) / debye if wall_mass else 0.0
    u = np.linspace(u_low - 1, u_high + 1.2, 43)
    field = np.array([surface_field(us, r, lam) for us in u])
    charge = eps_s * eps0 * phi / debye * field + e * traps * u * phi
    volt = u * phi + charge / cox
    if window is None:
        v_of_u = make_interp_spline(u, volt, k=5)
        window = (float(v_of_u(u_low)), float(v_of_u(u_high)))
    assert volt[0] < window[0] and window[1] < volt[-1]
    V = np.linspace(window[0], window[1], 41)
    q_of_v = make_interp_spline(volt, charge, k=5)
    C = q_of_v(V, 1)
    y = np.sqrt(q_of_v(V, 2) / C)
    slope, top = np.polyfit(C, y, 1)
    bend = np.max(np.abs(y - top - slope * C)) / (y.max() - y.min())
    return dict(V=V, C=C, y=y, Q=q_of_v(V), u=make_interp_spline(volt, u, k=5)(V),
                phi=phi, cox=cox, zero=-top / slope, top=top, bend=bend,
                window=window, debye=debye)


# Strong accumulation: the line must hold for different doping and permittivity
strong_errors = []
for donors, eps_s in ((1e21, 10.0), (1e22, 12.0)):
    s = cv_fit(donors=donors, eps_s=eps_s, t_ox=5e-9, u_low=8.5, u_high=10.5)
    strong_errors.append(s["zero"] / s["cox"] - 1)
    assert abs(strong_errors[-1]) < 1e-3
    assert abs(s["top"] * np.sqrt(2 * s["phi"]) - 1) < 5e-3
    assert np.allclose(s["y"], (1 - s["C"] / s["cox"]) / np.sqrt(2 * s["phi"]),
                       rtol=2e-3)

# Example window: finite-bias remainder, straightness and intercept
base = cv_fit()
phi, cox = base["phi"], base["cox"]
x = base["C"] / cox
g_mesh = 2 * phi * base["y"]**2 / (1 - x)**2
q = np.exp(-base["u"])
g_full = 2 / (1 - q) - (1 - q) / (1 - (base["u"] + 1) * q)
g_first = 1 - (base["u"] - 2) * q
assert np.max(np.abs(g_mesh - g_full)) < 5e-4
high = base["u"] >= 5
assert np.max(np.abs(g_mesh - g_first)[high]) < 2e-3
assert base["bend"] < 0.01
assert abs(base["zero"] / cox - 1) < 0.01

# Fermi-Dirac density series against its defining integral
eta, r_bulk = np.log(0.3), 1e-4
integral = 2 / np.sqrt(np.pi) * quad(
    lambda t: np.sqrt(t) / (1 + np.exp(t - eta)), 0, 60, limit=200)[0]
norm = density(np.array([0.0]), r_bulk)[0][0]
sum_norm = sum((-r_bulk)**(k - 1) / k**1.5 for k in range(1, 31))
series = density(np.array([eta - np.log(r_bulk)]), r_bulk)[0][0] * r_bulk * sum_norm
assert abs(norm - 1) < 1e-12 and abs(series / integral - 1) < 1e-6

# Density beside a hard wall: thermal average over standing waves
lam = wavelength(T_ROOM, MASS)
k_th = np.sqrt(2 * MASS * m0 * kB * T_ROOM) / hbar
for distance in (0.1 * lam, 0.25 * lam, 0.5 * lam):
    average = quad(lambda t: 2 * np.sin(t * k_th * distance)**2 * np.exp(-t * t),
                   0, 9, limit=200)[0] / quad(lambda t: np.exp(-t * t), 0, 9)[0]
    assert abs(average + np.expm1(-4 * np.pi * (distance / lam)**2)) < 1e-7

# A heavy carrier must show the first-order dead layer of a quarter wavelength
win = base["window"]
heavy = cv_fit(wall_mass=100 * MASS, window=win)
dead_heavy = EPS_S * eps0 * (1 / heavy["zero"] - 1 / base["zero"])
heavy_ratio = dead_heavy / (wavelength(T_ROOM, 100 * MASS) / 4)
assert abs(heavy_ratio - 1) < 0.1

# Neglected effects, fitted over the same gate voltages
fermi = cv_fit(degenerate=True, window=win)
wall = cv_fit(wall_mass=MASS, window=win)
trap = cv_fit(traps=TRAPS, window=win)
full = cv_fit(degenerate=True, wall_mass=MASS, traps=TRAPS, window=win)
hot = cv_fit(T=T_HOT)
hot_full = cv_fit(T=T_HOT, degenerate=True, wall_mass=MASS, traps=TRAPS,
                  window=hot["window"])
assert fermi["zero"] < base["zero"]
assert wall["zero"] < base["zero"]
assert trap["zero"] > base["zero"]
assert abs(hot["zero"] / cox - 1) < 0.01

# Leakage and series resistance at the top of the window
Q_top = base["Q"][-1]
drop = Q_top / cox
ratio_top = DONORS * np.exp(base["u"][-1]) / band_states(T_ROOM, MASS)
kappa = lambda s: np.sqrt(2 * OXIDE_MASS * m0 * e * (BARRIER - drop * s)) / hbar
log_tunnel = -2 * T_OX * quad(kappa, 0, 1)[0] / np.log(10)
richardson = MASS * m0 * e * kB**2 / (2 * np.pi**2 * hbar**3)
thermionic = richardson * T_ROOM**2 * ratio_top * np.exp(-BARRIER / phi)
resistance = DRIFT / (e * DONORS * MOBILITY)
omega_rc = 2 * np.pi * FREQ * resistance * base["C"][-1]

UF = 100.0                 # F/m^2 to uF/cm^2
print(f"Donor density: {DONORS*1e-6:.1e} cm^-3")
print(f"Relative permittivity, semiconductor and oxide: {EPS_S:.1f}, {EPS_OX:.1f}")
print(f"Oxide thickness put in: {T_OX*1e9:.2f} nm")
print(f"Electron mass: {MASS:.2f} electron masses")
print(f"Temperature: {T_ROOM:.0f} K; thermal voltage: {phi*1e3:.3f} mV")
print(f"Bulk Debye length: {base['debye']*1e9:.1f} nm")
print(f"Oxide capacitance put in: {cox*UF:.5f} uF/cm2")
print(f"Ideal ordinate at C=0: {1/np.sqrt(2*phi):.4f} V^-1/2")
print("Classical curve: V (V), u, C (uF/cm2), C/Cox, root (V^-1/2), ideal line")
for i in (0, 10, 20, 30, 40):
    ideal = (1 - x[i]) / np.sqrt(2 * phi)
    print(f"  {base['V'][i]:.4f}  {base['u'][i]:.3f}  {base['C'][i]*UF:.5f}"
          f"  {x[i]:.4f}  {base['y'][i]:.4f}  {ideal:.4f}")
print(f"2 phi dlnCs/dpsi at window ends: {g_mesh[0]:.4f}, {g_mesh[-1]:.4f}")
print(f"First-order remainder formula there: {g_first[0]:.4f}, {g_first[-1]:.4f}")
print(f"Largest departure from fitted line: {100*base['bend']:.2f} % of root range")
print(f"Fitted ordinate at C=0: {base['top']:.4f} V^-1/2")
print(f"Temperature from that ordinate: {e/(2*kB*base['top']**2):.1f} K")
print(f"Thickness if largest C is taken for Cox: {EPS_OX*eps0/base['C'][-1]*1e9:.2f} nm")
print("Fits: intercept (uF/cm2), thickness (nm), intercept error (%)")
for label, case in (("Boltzmann, classical", base), ("Fermi-Dirac", fermi),
                    ("wall exclusion", wall), ("interface traps", trap),
                    ("all three", full), ("Boltzmann, 500 K", hot),
                    ("all three, 500 K", hot_full)):
    print(f"  {label}: {case['zero']*UF:.5f}, {EPS_OX*eps0/case['zero']*1e9:.2f},"
          f" {100*(case['zero']/cox-1):+.2f}")
print(f"Strong-accumulation intercept errors, two test cases: "
      f"{100*strong_errors[0]:+.4f} %, {100*strong_errors[1]:+.4f} %")
print(f"Thermal wavelength: {lam*1e9:.2f} nm; quarter of it: {lam*1e9/4:.2f} nm")
print(f"Intercept error from quarter-wave dead layer: "
      f"{100*(1/(1+cox*lam/(4*EPS_S*eps0))-1):+.2f} %")
print(f"Heavy-carrier dead layer / quarter wavelength: {heavy_ratio:.3f}")
print(f"Effective density of states: {band_states(T_ROOM, MASS)*1e-6:.2e} cm^-3")
print(f"Top classical surface density / density of states: {ratio_top:.3f}")
print(f"Trap density: {TRAPS*1e-4:.1e} cm^-2 eV^-1; "
      f"trap capacitance: {e*TRAPS*UF:.4f} uF/cm2")
print(f"Top accumulated charge: {Q_top*100:.4f} uC/cm2")
print(f"Top oxide field: {drop/T_OX*1e-8:.4f} MV/cm; oxide drop: {drop:.3f} V")
print(f"Oxide barrier: {BARRIER:.2f} eV; oxide mass: {OXIDE_MASS:.2f} electron masses")
print(f"log10 of tunnelling transmission: {log_tunnel:.0f}")
print(f"Thermionic current density: {thermionic*1e-4:.1e} A/cm2")
print(f"Drift layer: {DRIFT*1e6:.1f} um; mobility: {MOBILITY*1e4:.0f} cm2/Vs")
print(f"Frequency: {FREQ*1e-3:.0f} kHz; series resistance: {resistance*1e4:.4f} ohm cm2")
print(f"omega R C: {omega_rc:.2e}; relative C error, its square: {omega_rc**2:.1e}")
print("no test failed")
```

Printed output:

```
Donor density: 1.0e+15 cm^-3
Relative permittivity, semiconductor and oxide: 10.0, 8.0
Oxide thickness put in: 50.00 nm
Electron mass: 0.28 electron masses
Temperature: 300 K; thermal voltage: 25.852 mV
Bulk Debye length: 119.5 nm
Oxide capacitance put in: 0.14167 uF/cm2
Ideal ordinate at C=0: 4.3978 V^-1/2
Classical curve: V (V), u, C (uF/cm2), C/Cox, root (V^-1/2), ideal line
  0.2380  4.000  0.10452  0.7378  1.1278  1.1531
  0.3125  4.667  0.11265  0.7952  0.8884  0.9008
  0.3869  5.197  0.11817  0.8342  0.7225  0.7293
  0.4613  5.632  0.12208  0.8617  0.6040  0.6081
  0.5357  6.000  0.12495  0.8820  0.5164  0.5190
2 phi dlnCs/dpsi at window ends: 0.9567, 0.9898
First-order remainder formula there: 0.9634, 0.9901
Largest departure from fitted line: 0.54 % of root range
Fitted ordinate at C=0: 4.2682 V^-1/2
Temperature from that ordinate: 318.5 K
Thickness if largest C is taken for Cox: 56.69 nm
Fits: intercept (uF/cm2), thickness (nm), intercept error (%)
  Boltzmann, classical: 0.14221, 49.81, +0.38
  Fermi-Dirac: 0.14151, 50.06, -0.11
  wall exclusion: 0.13906, 50.94, -1.84
  interface traps: 0.14580, 48.58, +2.92
  all three: 0.14178, 49.96, +0.08
  Boltzmann, 500 K: 0.14237, 49.75, +0.49
  all three, 500 K: 0.14542, 48.71, +2.65
Strong-accumulation intercept errors, two test cases: +0.0142 %, +0.0042 %
Thermal wavelength: 8.13 nm; quarter of it: 2.03 nm
Intercept error from quarter-wave dead layer: -3.15 %
Heavy-carrier dead layer / quarter wavelength: 0.955
Effective density of states: 3.72e+18 cm^-3
Top classical surface density / density of states: 0.109
Trap density: 5.0e+11 cm^-2 eV^-1; trap capacitance: 0.0801 uF/cm2
Top accumulated charge: 0.0539 uC/cm2
Top oxide field: 0.0761 MV/cm; oxide drop: 0.381 V
Oxide barrier: 1.50 eV; oxide mass: 0.30 electron masses
log10 of tunnelling transmission: -139
Thermionic current density: 2.1e-20 A/cm2
Drift layer: 5.0 um; mobility: 100 cm2/Vs
Frequency: 100 kHz; series resistance: 0.0312 ohm cm2
omega R C: 2.45e-03; relative C error, its square: 6.0e-06
no test failed
```
